# Margin comments on the Kane density of states and carrier count

**Premises and conventions.** One isotropic conduction band obeys

$$\gamma(E)\equiv E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad \alpha>0,\quad E\ge 0 .$$

Energies are measured from the band edge, $m$ is the band-edge mass, and $\alpha$ has the unit of an inverse energy. The relation is taken to hold for all $k\ge0$. Densities of states $g$ are per unit energy and per unit volume in three dimensions (3D), or per unit area in two (2D), and include both spin directions. In 2D, $k$ is the in-plane wave number of a single subband, and $E$ starts at the edge of that subband. The electrons are independent and in thermal equilibrium at temperature $T$, with Fermi level $\mu$ measured from the band edge.

The lines under comment are set as quotations.

## Comment 1: one energy for each wave number

> "The Kane relation defines the band $E(k)$."

The relation is quadratic in $E$ and has two roots. With $\varepsilon=\hbar^2k^2/(2m)$, the root that vanishes at $k=0$ is

$$E(k)=\frac{-1+\sqrt{1+4\alpha\varepsilon}}{2\alpha}.$$

The other root is negative for every $k$, so the premise $E\ge0$ removes it. The retained root increases with $k$. The states with energy below $E$ therefore fill a ball in 3D, or a disc in 2D, whose radius is

$$k(E)=\sqrt{2m\gamma(E)}/\hbar .$$

This monotonic increase is what allows states to be counted by radius.

## Comment 2: where the factor $1+2\alpha E$ comes from

> "Counting states gives the density of states."

Periodic boundary conditions in a box of volume $V$ place one allowed wave vector in each cell of volume $(2\pi)^3/V$. For a large box, the number of states per volume below $E$ is twice the ball volume divided by $(2\pi)^3$:

$$N_3(E)=\frac{2}{(2\pi)^3}\,\frac{4\pi k^3}{3}=\frac{k^3}{3\pi^2}
=\frac{1}{3\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\gamma^{3/2}.$$

Differentiation with respect to $E$ brings down $\tfrac32\gamma^{1/2}$ and, by the chain rule, $\gamma'=1+2\alpha E$. Hence

$$\boxed{g_3(E)=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt{E(1+\alpha E)}\,(1+2\alpha E)}$$

In 2D the disc has area $\pi k^2$ and the cell has area $(2\pi)^2$ divided by the area of the sample. The count is

$$N_2(E)=\frac{2}{(2\pi)^2}\,\pi k^2=\frac{k^2}{2\pi}=\frac{m}{\pi\hbar^2}\,\gamma(E),$$

and its derivative is

$$\boxed{g_2(E)=\frac{m}{\pi\hbar^2}\,(1+2\alpha E)}$$

## Comment 3: an energy-dependent mass replaces $m$ in 2D but not in 3D

> "The mass grows as $m(1+2\alpha E)$."

Differentiating the Kane relation with respect to $k$ gives $(1+2\alpha E)\,dE/dk=\hbar^2k/m$. The mass defined by the ratio of $\hbar k$ to the group velocity $v=\hbar^{-1}dE/dk$ is therefore

$$m_v(E)=\frac{\hbar k}{v}=m(1+2\alpha E).$$

In terms of this mass the two densities of states read

$$g_3=\frac{k\,m_v}{\pi^2\hbar^2},\qquad g_2=\frac{m_v}{\pi\hbar^2}.$$

In 2D, replacing $m$ by $m_v$ in the parabolic formula gives the right answer. In 3D it does not. The parabolic formula contains $m^{3/2}\sqrt E$, and the replacement would give $\sqrt E\,(1+2\alpha E)^{3/2}$, which starts as $\sqrt E\,(1+3\alpha E)$. The derived result starts as $\sqrt E\,(1+\tfrac52\alpha E)$. The difference arises because the remaining factor $k$ is proportional to $\sqrt{E(1+\alpha E)}$, and not to $\sqrt{E(1+2\alpha E)}$.

## Comment 4: the van Hove singularity at the edge

> "Non-parabolicity leaves the band edge unchanged."

As $E\to0^+$, both $1+\alpha E$ and $1+2\alpha E$ tend to 1. In 3D the ratio $g_3/\sqrt E$ tends to $(2m/\hbar^2)^{3/2}/(2\pi^2)$, so the square-root singularity keeps its parabolic coefficient. In 2D the density of states jumps at the edge from zero to $m/(\pi\hbar^2)$, which is the parabolic step height. Above the step it rises linearly with slope $2\alpha m/(\pi\hbar^2)$, whereas the parabolic density of states is flat.

## Comment 5: the carrier count in reduced variables

> "Integrate $g$ times the Fermi function."

Set $x=E/(k_BT)$, $\eta=\mu/(k_BT)$ and $a=\alpha k_BT$. The 3D electron density is $n=\int_0^\infty g_3 f\,dE$ with $f=1/(1+e^{x-\eta})$. The substitution takes a factor $(k_BT)^{3/2}$ out of the integral. Define the parabolic effective density of states

$$N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

Since $\frac{1}{2\pi^2}(2mk_BT/\hbar^2)^{3/2}=\frac{2}{\sqrt\pi}N_c$, the count becomes

$$n=N_c\,\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt{x}\;h(ax)}{1+e^{x-\eta}}\,dx,\qquad h(y)=\sqrt{1+y}\,(1+2y).$$

No expansion in $\alpha$ has been made up to this point.

## Comment 6: expanding under an integral that runs to infinity

> "Expand to first order in $\alpha$ and integrate."

The binomial series of $\sqrt{1+y}$ diverges for $y>1$, and the integral reaches such values of $y=ax$ for every $a>0$. Stopping at first order under the integral therefore needs a justification, which a Taylor formula with remainder supplies. The derivatives of $h$ are

$$h'(y)=\frac{5+6y}{2\sqrt{1+y}},\qquad h''(y)=\frac{7+6y}{4(1+y)^{3/2}}.$$

Thus $h(0)=1$ and $h'(0)=\tfrac52$. For $y\ge0$ we have $7+6y\le7(1+y)\le7(1+y)^{3/2}$, so $0<h''\le\tfrac74$. Taylor's theorem then gives, for all $y>0$,

$$1+\tfrac52y\;<\;h(y)\;\le\;1+\tfrac52y+\tfrac78y^2 .$$

These inequalities hold over the whole range of integration and may be integrated against any positive weight for which the integrals converge.

Define the normalised Fermi–Dirac integrals

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}} .$$

The powers $x^{1/2}$, $x^{3/2}$ and $x^{5/2}$ then carry the weights $\frac{2}{\sqrt\pi}\Gamma(\tfrac32)=1$, $\frac{2}{\sqrt\pi}\Gamma(\tfrac52)=\tfrac32$ and $\frac{2}{\sqrt\pi}\Gamma(\tfrac72)=\tfrac{15}{4}$. With $\tfrac52\cdot\tfrac32=\tfrac{15}{4}$ this yields

$$F_{1/2}+\tfrac{15}{4}aF_{3/2}\;<\;\frac{n}{N_c}\;\le\;F_{1/2}+\tfrac{15}{4}aF_{3/2}+\tfrac78\cdot\tfrac{15}{4}\,a^2F_{5/2}.$$

## Comment 7: the non-degenerate factor

> "$N_c$ gains the factor $1+\tfrac{15}{4}\alpha k_BT$."

When $\mu$ lies well below the band edge, $f$ is replaced by the Boltzmann factor $e^{\eta-x}$. The difference is $e^{\eta-x}-f=e^{\eta-x}f$, which is less than $e^{\eta}f$ for $x>0$. The Boltzmann count $n_B$ therefore satisfies $n<n_B<(1+e^\eta)\,n$, and the replacement becomes correct in the limit $\eta\to-\infty$.

The Boltzmann count has the form $n_B=N_c\,P(a)\,e^\eta$ with

$$P(a)=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt x\;h(ax)\,e^{-x}dx .$$

Integrating the bounds of Comment 6 against $\sqrt x\,e^{-x}$ gives

$$1+\tfrac{15}{4}a\;<\;P(a)\;\le\;1+\tfrac{15}{4}a+\tfrac78\cdot\tfrac{15}{4}\,a^2 .$$

Therefore

$$\boxed{N_c\;\to\;N_c\left[1+\tfrac{15}{4}\,\alpha k_BT+O\big((\alpha k_BT)^2\big)\right]}$$

The quoted factor is the first-order part of $P$ and lies below $P$ for every $a>0$.

## Comment 8: why heavy doping needs another factor

> "Use the corrected $N_c$ for the electron density."

The factor of Comment 7 rests on Boltzmann statistics. When $\mu$ lies above the band edge, consider instead the limit $T\to0$ at fixed $\mu>0$. The Fermi function becomes a step, and the electron density is the number of states below $\mu$:

$$n_0=N_3(\mu)=\frac{1}{3\pi^2}\left[\frac{2m\mu(1+\alpha\mu)}{\hbar^2}\right]^{3/2}.$$

Relative to a parabolic band with the same $m$ and $\mu$, the count is larger by the factor $(1+\alpha\mu)^{3/2}$. The energy that multiplies $\alpha$ is now $\mu$ and no longer $k_BT$.

## Comment 9: the 2D count closes without an expansion

> "In two dimensions proceed likewise."

Because $g_2$ is linear in $E$, its integral with the Fermi function consists of two terms:

$$n_{2}=\frac{mk_BT}{\pi\hbar^2}\left[\ln(1+e^\eta)+2\alpha k_BT\,F_1(\eta)\right].$$

Here $F_0(\eta)=\ln(1+e^\eta)$ has been used. In the limit $\eta\to-\infty$ both $F_0$ and $F_1$ approach $e^\eta$. The 2D effective density of states $mk_BT/(\pi\hbar^2)$ then gains the factor $1+2\alpha k_BT$, with no higher powers of $\alpha$.

## Comment 10: numbers for a model of heavily doped InN

> "Insert the parameters."

The model is a single Kane band standing for the conduction band of heavily doped n-type InN. Its parameters are assumed: $m/m_e=$ 0.07, with $m_e$ the free-electron mass, and $\alpha=$ 1.5 eV$^{-1}$. The temperature is 300 K, and the Fermi level is set at $\mu=$ 0.4 eV above the band edge. The results belong to this model.

The reduced variables are $a=$ 0.0388 and $\eta=$ 15.5, and the parabolic effective density of states is $N_c=$ 4.65 × 10¹⁷ cm$^{-3}$. The counts at the same Fermi level are:

| Count | Electron density (cm$^{-3}$) |
|---|---|
| Parabolic band, $N_cF_{1/2}(\eta)$ | 2.14 × 10¹⁹ |
| First order in $\alpha$, $N_c[F_{1/2}+\tfrac{15}{4}aF_{3/2}]$ | 4.10 × 10¹⁹ |
| Full Kane integral of Comment 5 | 4.38 × 10¹⁹ |
| Zero-temperature formula $n_0$ | 4.31 × 10¹⁹ |

The full Kane count exceeds the parabolic one by a factor of 2.05. The zero-temperature factor $(1+\alpha\mu)^{3/2}$ is 2.02, while the non-degenerate factor $1+\tfrac{15}{4}a$ is 1.15. In this model, multiplying the parabolic count by the non-degenerate factor would give 2.45 × 10¹⁹ cm$^{-3}$, which is less than the full Kane count.